# Parabolic silicide growth with a log-log slope below one half: verification in Python

```python
# Result under test: parabolic silicide growth from an initial layer,
#   x^2 = x0^2 + K t,  has log-log slope n = (1 - x0^2/x^2)/2 < 1/2.
# x: total silicide thickness (nm); x0: thickness at t = 0 (nm);
# t: isothermal time (s); K: parabolic constant (nm^2/s); t0 = x0^2/K.
# A: interface-reaction length (nm) in dx/dt = K/(2x + A).
# Example: Pd2Si near 523 K with rough typical parameters.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

K, x0 = 5.0, 20.0
temperature, activation = 523.0, 1.4
kB = k_boltzmann / e_charge
times = 60.0 * 2.0 ** np.arange(6)
log_t = np.log(times)
t0 = x0**2 / K


def grow(speed, start, t_max=20000.0):
    """Integrate dx/dt = speed(t, x); return the thickness function."""
    run = solve_ivp(lambda t, y: [speed(t, y[0])], (0.0, t_max), [start],
                    method="DOP853", rtol=1e-10, atol=1e-10,
                    dense_output=True)
    assert run.success
    return lambda t: run.sol(t)[0]


def local_slope(thickness, t, h=1e-3):
    """Central difference of ln(thickness) with respect to ln(t)."""
    return np.log(thickness(t*np.exp(h)) / thickness(t*np.exp(-h))) / (2*h)


def fitted_slope(values):
    return np.polyfit(log_t, np.log(values), 1)[0]


# Growth law and local slopes: numerical integration against formulas
layer = grow(lambda t, x: K / (2*x), x0)
x = layer(times)
assert np.allclose(x, np.sqrt(x0**2 + K*times), rtol=1e-7)
n_local = np.array([local_slope(layer, t) for t in times])
assert np.allclose(n_local, 0.5*(1 - x0**2/x**2), atol=1e-5)
assert np.all(n_local < 0.5) and np.all(np.diff(n_local) > 0)
assert abs(local_slope(layer, t0) - 0.25) < 1e-5
assert abs(local_slope(layer, 0.01*t0) - 0.005) < 1e-4
goals = {}
for deficit in (0.05, 0.01):
    t_goal = brentq(lambda t: local_slope(layer, t) - 0.5 + deficit,
                    1.0, 15000.0)
    assert abs(t_goal/t0 - (1/(2*deficit) - 1)) < 0.02
    assert abs(layer(t_goal)/x0 - 1/np.sqrt(2*deficit)) < 0.01
    goals[deficit] = (t_goal, layer(t_goal))

# Slopes over finite windows
pair_slopes = np.diff(np.log(x)) / np.diff(log_t)
mean_n = quad(lambda u: local_slope(layer, np.exp(u)),
              log_t[0], log_t[1])[0] / (log_t[1] - log_t[0])
assert abs(mean_n - pair_slopes[0]) < 1e-5
fit, offset = np.polyfit(log_t, np.log(x), 1)
i, j = np.triu_indices(len(times), 1)
gap = log_t[j] - log_t[i]
all_pairs = np.log(x[j]/x[i]) / gap
assert abs(np.sum(gap**2*all_pairs)/np.sum(gap**2) - fit) < 1e-10
assert np.all(all_pairs < 0.5) and fit < 0.5
residual = np.log(x) - fit*log_t - offset
r_squared = 1 - np.sum(residual**2)/np.sum((np.log(x)-np.log(x).mean())**2)

# Subtracting the initial thickness gives a slope above one half
n_sub = np.array([local_slope(lambda s: layer(s) - x0, t) for t in times])
assert np.allclose(n_sub, 0.5*(1 + x0/x), atol=1e-5)
fit_sub = fitted_slope(x - x0)
assert fit_sub > 0.5

# Straight-line test and its uncertainty for a relative thickness error
K_fit, intercept = np.polyfit(times, x**2, 1)
assert abs(K_fit/K - 1) < 1e-6 and abs(intercept/x0**2 - 1) < 1e-5
error = 0.02
design = np.column_stack([np.ones_like(times), times])
weights = 1 / (2*error*x**2)**2
covariance = np.linalg.inv(design.T @ (weights[:, None]*design))
sigma_intercept = np.sqrt(covariance[0, 0])
rng = np.random.default_rng(7)
noisy = x*(1 + error*rng.standard_normal((20000, len(times))))
samples = (noisy**2*weights) @ design @ covariance
assert abs(samples[:, 0].std()/sigma_intercept - 1) < 0.05
sigma_x0 = sigma_intercept / (2*x0)
chi2_power = np.sum((residual/error)**2)

# Rival: bare start, K falling as t^(-q), scaled to the same final thickness
q = 1 - 2*fit
area = np.array([quad(lambda s: s**(-q), 0, t)[0] for t in times])
rival = x[-1]*np.sqrt(area/area[-1])
rival_pairs = np.diff(np.log(rival))/np.diff(log_t)
assert np.allclose(rival_pairs, (1 - q)/2, atol=1e-6)
rival_rates = np.diff(rival**2)/np.diff(times)
assert np.all(np.diff(rival_rates) < 0)

# Metal supply, rough lattice constants in nm: fcc Pd has 4 Pd per cell,
# hexagonal Pd2Si has 6 Pd per cell
a_pd, a_sil, c_sil = 0.389, 0.650, 0.344
volume_ratio = (np.sqrt(3)/2*a_sil**2*c_sil/6) / (a_pd**3/4)
film = 80.0
x_end = film*volume_ratio
t_end = brentq(lambda t: layer(t) - x_end, 1.0, 15000.0)
n_end = local_slope(layer, t_end)
assert times[-1] < t_end < goals[0.01][0] and n_end < 0.49

# Finite interface reaction
A_limit = 2*x0**2/(x_end - 2*x0)
for A in (20.0, A_limit):
    mixed = grow(lambda t, y: K/(2*y + A), x0)
    xm = mixed(times)
    assert np.allclose(xm**2 + A*xm, x0**2 + A*x0 + K*times, rtol=1e-7)
    t_cross = brentq(lambda t: local_slope(mixed, t) - 0.5, 1.0, 15000.0)
    assert abs(mixed(t_cross)/(2*x0 + 2*x0**2/A) - 1) < 1e-3
    assert local_slope(mixed, 19000.0) > 0.5
late = grow(lambda t, y: K/(2*y + 20.0), x0, 3e6)
assert 0.5 < local_slope(late, 2e6) < 0.503
bare = grow(lambda t, y: K/(2*y + 20.0), 0.0)
xb = bare(times)
nb = np.array([local_slope(bare, t) for t in times])
assert np.allclose(nb, (xb + 20)/(2*xb + 20), atol=1e-5)
assert np.all(nb > 0.5)
A_example = 5.0
fit_A = fitted_slope(grow(lambda t, y: K/(2*y + A_example), x0)(times))

# Heating at a constant rate: equivalent time at the final temperature
ramp = 1.0


def rate_factor(T):
    return np.exp(-activation/kB*(1/T - 1/temperature))


ramp_time = quad(rate_factor, 300.0, temperature)[0] / ramp
ramp_estimate = kB*temperature**2/(activation*ramp)
assert abs(ramp_estimate/ramp_time - 1) < 0.10  # next order: 2kT/E
x_ramp = np.sqrt(K*ramp_time)

# Last sample 2 K too hot, and K falling linearly by 20 percent
hot_factor = rate_factor(temperature + 2.0)
x_hot = x.copy()
x_hot[-1] = grow(lambda t, y: K*hot_factor/(2*y), x0)(times[-1])
fit_hot = fitted_slope(x_hot)
fading = grow(lambda t, y: K*(1 - 0.2*t/times[-1])/(2*y), x0, 2000.0)
fit_fading = fitted_slope(fading(times))
n_fading = local_slope(fading, times[-1])
assert n_fading < n_local[-1]

# Full diffusion equation in the growing layer, coordinate z/x in [0, 1].
# stored = Omega*Delta_c; K = 2*stored*D is the steady-flux prediction.
stored, cells = 0.02, 60
D = K/(2*stored)
h = 1/cells
xi = np.linspace(0, 1, cells + 1)


def diffusion(t, y):
    u = np.concatenate([[1.0], y[:-1], [0.0]])
    width = y[-1]
    front_gradient = (3*u[-1] - 4*u[-2] + u[-3])/(2*h)
    speed = -stored*D*front_gradient/width
    second = (u[2:] - 2*u[1:-1] + u[:-2])/h**2
    first = (u[2:] - u[:-2])/(2*h)
    du = D*second/width**2 + xi[1:-1]*speed/width*first
    return np.append(du, speed)


full = solve_ivp(diffusion, (0, times[-1]), np.append(1 - xi[1:-1], x0),
                 method="BDF", rtol=1e-7, atol=1e-9, t_eval=[t0, times[-1]])
assert full.success
K_ratio = (full.y[-1, -1]**2 - x0**2)/(K*times[-1])
assert abs(K_ratio - 1/(1 + stored/3)) < 1e-3
n_full = t0*diffusion(t0, full.y[:, 0])[-1]/full.y[-1, 0]
assert abs(n_full - 0.25) < 0.005

print(f"Parabolic constant K (rough): {K:.1f} nm^2/s")
print(f"Initial layer x0 (chosen): {x0:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Activation energy (rough): {activation:.1f} eV")
print(f"Crossover time t0: {t0:.1f} s")
print("t (s) | x (nm) | x^2 (nm^2) | local slope n")
for t, xx, n in zip(times, x, n_local):
    print(f"{t:.0f} | {xx:.1f} | {xx**2:.0f} | {n:.3f}")
print("Successive pair slopes:", " ".join(f"{s:.3f}" for s in pair_slopes))
print(f"Fitted log-log slope: {fit:.3f}")
print(f"R^2 of log-log fit: {r_squared:.3f}")
print(f"Fitted slope of x - x0: {fit_sub:.3f}")
print(f"K from x^2 against t: {K_fit:.3f} nm^2/s")
print(f"Intercept of x^2 against t: {intercept:.1f} nm^2")
print(f"x0 from intercept: {np.sqrt(intercept):.2f} nm")
print(f"Assumed thickness error: {100*error:.0f} %")
print(f"Standard error of x0: {sigma_x0:.2f} nm")
print(f"Power-law chi^2 (noise-free data): {chi2_power:.1f}")
print(f"Power-law degrees of freedom: {len(times) - 2}")
for deficit, (tg, xg) in goals.items():
    print(f"Slope {0.5-deficit:.2f} reached at: {tg:.0f} s, {xg:.1f} nm")
print(f"Rival exponent q: {q:.3f}")
print(f"Rival d(x^2)/dt, first interval: {rival_rates[0]:.2f} nm^2/s")
print(f"Rival d(x^2)/dt, last interval: {rival_rates[-1]:.2f} nm^2/s")
print(f"Lattice a of Pd (rough): {a_pd:.3f} nm")
print(f"Lattice a, c of Pd2Si (rough): {a_sil:.3f}, {c_sil:.3f} nm")
print(f"Pd2Si thickness per Pd thickness: {volume_ratio:.3f}")
print(f"Original Pd film: {film:.0f} nm")
print(f"Final silicide thickness: {x_end:.1f} nm")
print(f"Time when Pd is used up: {t_end:.0f} s")
print(f"Local slope when Pd is used up: {n_end:.3f}")
print(f"A for slope 1/2 at Pd exhaustion: {A_limit:.1f} nm")
print(f"Fitted slope with A = {A_example:.0f} nm: {fit_A:.3f}")
print(f"Heating rate: {ramp:.1f} K/s")
print(f"Equivalent heating time, integral: {ramp_time:.1f} s")
print(f"Equivalent heating time, estimate: {ramp_estimate:.1f} s")
print(f"Layer grown in heating from bare start: {x_ramp:.1f} nm")
print(f"Rise of K for 2 K too hot: {100*(hot_factor-1):.1f} %")
print(f"Fitted slope, last sample 2 K hot: {fit_hot:.3f}")
print(f"Fitted slope, K falling by 20 %: {fit_fading:.3f}")
print(f"Last local slope, K falling by 20 %: {n_fading:.3f}")
print(f"Stored fraction Omega*Delta_c (chosen): {stored:.2f}")
print(f"Drop of K from storage: {100*(1-K_ratio):.2f} %")
print("PASS")
```

It prints:

```
Parabolic constant K (rough): 5.0 nm^2/s
Initial layer x0 (chosen): 20.0 nm
Temperature: 523 K
Activation energy (rough): 1.4 eV
Crossover time t0: 80.0 s
t (s) | x (nm) | x^2 (nm^2) | local slope n
60 | 26.5 | 700 | 0.214
120 | 31.6 | 1000 | 0.300
240 | 40.0 | 1600 | 0.375
480 | 52.9 | 2800 | 0.429
960 | 72.1 | 5200 | 0.462
1920 | 100.0 | 10000 | 0.480
Successive pair slopes: 0.257 0.339 0.404 0.447 0.472
Fitted log-log slope: 0.388
R^2 of log-log fit: 0.990
Fitted slope of x - x0: 0.725
K from x^2 against t: 5.000 nm^2/s
Intercept of x^2 against t: 400.0 nm^2
x0 from intercept: 20.00 nm
Assumed thickness error: 2 %
Standard error of x0: 0.68 nm
Power-law chi^2 (noise-free data): 33.1
Power-law degrees of freedom: 4
Slope 0.45 reached at: 720 s, 63.2 nm
Slope 0.49 reached at: 3920 s, 141.4 nm
Rival exponent q: 0.225
Rival d(x^2)/dt, first interval: 8.08 nm^2/s
Rival d(x^2)/dt, last interval: 4.33 nm^2/s
Lattice a of Pd (rough): 0.389 nm
Lattice a, c of Pd2Si (rough): 0.650, 0.344 nm
Pd2Si thickness per Pd thickness: 1.426
Original Pd film: 80 nm
Final silicide thickness: 114.0 nm
Time when Pd is used up: 2521 s
Local slope when Pd is used up: 0.485
A for slope 1/2 at Pd exhaustion: 10.8 nm
Fitted slope with A = 5 nm: 0.388
Heating rate: 1.0 K/s
Equivalent heating time, integral: 15.8 s
Equivalent heating time, estimate: 16.8 s
Layer grown in heating from bare start: 8.9 nm
Rise of K for 2 K too hot: 12.6 %
Fitted slope, last sample 2 K hot: 0.399
Fitted slope, K falling by 20 %: 0.374
Last local slope, K falling by 20 %: 0.425
Stored fraction Omega*Delta_c (chosen): 0.02
Drop of K from storage: 0.66 %
PASS
```
